# Planar excitons and the fourfold binding limit of thin quantum wells

## The planar exciton as the limit of a thin well

A calculation of an exciton in a quantum well starts with a decision: may the growth coordinate be dropped, so that the electron and hole move in a plane? If so, the binding energy follows from a formula. If not, the spread of the carriers across the well must be kept. The planar problem supplies the formula, and two bounds show when a well is thin enough for it to serve.

### Model and units

Let an electron and a hole have isotropic parabolic masses $m_e$ and $m_h$, and let them attract through a uniform static dielectric constant $\varepsilon$. Electron-hole exchange and other carriers are left out. The potential depends on the relative position alone, so the centre of mass moves freely and separates. In Hartree atomic units the relative motion obeys

$$
H=-\frac{1}{2\mu}\nabla^2-\frac{1}{\varepsilon r},\qquad
\frac1\mu=\frac1{m_e}+\frac1{m_h}. \tag{1}
$$

Define the exciton radius and Rydberg by

$$
a=\frac{\varepsilon}{\mu},\qquad \mathrm{Ry}=\frac{\mu}{2\varepsilon^2}. \tag{2}
$$

Measure length in $a$. The kinetic prefactor $1/(\mu a^2)$ and the Coulomb prefactor $1/(\varepsilon a)$ then both equal $\mu/\varepsilon^2=2\,\mathrm{Ry}$. With energy in units of $2\,\mathrm{Ry}$,

$$
H=-\tfrac12\nabla^2-\frac1r. \tag{3}
$$

The potential stays $-1/r$ in the plane. The particles are confined to a plane, but their electric field still spreads through three-dimensional space. A world with two-dimensional electrostatics would have a logarithmic potential and different levels.

### One radial equation for plane and bulk

Let $D=2$ for the plane and $D=3$ for the bulk. Write the wave function as $R(r)$ times an angular function, $e^{im\phi}$ in the plane or a spherical harmonic in the bulk. With $l=|m|$ in the plane, the angular part of the Laplacian gives $-l(l+D-2)/r^2$ in both cases. Equation (3) becomes

$$
R''+\frac{D-1}{r}R'-\frac{l(l+D-2)}{r^2}R+2\left(E+\frac1r\right)R=0. \tag{4}
$$

For a bound state, $E<0$; set $E=-\kappa^2/2$ and $x=2\kappa r$. Each derivative with respect to $r$ brings a factor $2\kappa$. Division by $4\kappa^2$ gives, with primes now denoting $d/dx$,

$$
R''+\frac{D-1}{x}R'-\frac{l(l+D-2)}{x^2}R
+\left(-\frac14+\frac1{\kappa x}\right)R=0. \tag{5}
$$

At large $x$ the decaying solution behaves as $e^{-x/2}$, apart from powers. At small $x$ try $R\sim x^p$. The two most singular terms require $p(p+D-2)=l(l+D-2)$, so $p=l$ or $p=2-D-l$.

The second choice must be rejected. For $l\ge1$ it is not square integrable at the origin. For $D=3$, $l=0$ it is $1/r$, whose norm is finite but whose kinetic energy contains the divergent integral $\int r^2 r^{-4}dr$. For $D=2$, $l=0$ the two powers coincide and the second solution is $\ln r$. Its norm is finite near the origin, but its kinetic energy contains $\int r(1/r)^2dr=\int dr/r$, which diverges. Finite kinetic energy thus selects the regular solution; physically, there is no extra contact force at $r=0$.

Take out both limiting forms by writing $R=x^l e^{-x/2}w(x)$. Then

$$
\frac{R'}{x^l e^{-x/2}}=w'+\left(\frac lx-\frac12\right)w,
$$

$$
\frac{R''}{x^l e^{-x/2}}=w''+2\left(\frac lx-\frac12\right)w'
+\left[\left(\frac lx-\frac12\right)^2-\frac l{x^2}\right]w.
$$

Insert these in (5). The coefficient of $w/x^2$ is $l^2-l+(D-1)l-l(l+D-2)=0$. The constants $+1/4$ and $-1/4$ cancel. The coefficient of $w/x$ is $-l-(D-1)/2+1/\kappa$. Multiplication by $x$ leaves Kummer's equation,

$$
xw''+(\beta-x)w'-\alpha w=0, \tag{6}
$$

$$
\alpha=l+\frac{D-1}{2}-\frac1\kappa,\qquad \beta=2l+D-1. \tag{7}
$$

### Quantization

Put $w=\sum_k c_kx^k$ in (6). The terms in $x^k$ give $(k+1)k\,c_{k+1}+\beta(k+1)c_{k+1}-kc_k-\alpha c_k=0$, or

$$
c_{k+1}=\frac{k+\alpha}{(k+1)(k+\beta)}\,c_k. \tag{8}
$$

Suppose that the series does not end. Since $(k+\alpha)/(k+\beta)\to1$, this ratio exceeds $3/4$ for all $k$ beyond some $K$. The later coefficients then have one sign, and each is at least $(3/4)/(k+1)$ times its predecessor in magnitude. Their sum therefore grows at least as fast as a constant times $e^{3x/4}$, apart from a polynomial. The factor $e^{-x/2}$ cannot suppress it, and $R$ is not normalizable.

The series must end, which by (8) requires $\alpha=-n_r$ with $n_r=0,1,2,\ldots$ From (7),

$$
\frac1\kappa=n_r+l+\frac{D-1}{2}. \tag{9}
$$

Let $n=n_r+l+1$. Then $1/\kappa=n-\tfrac12$ in the plane and $1/\kappa=n$ in the bulk. Multiplying $E=-\kappa^2/2$ by the energy unit $2\,\mathrm{Ry}$ gives

$$
E_n^{\rm plane}=-\frac{\mathrm{Ry}}{(n-\frac12)^2},\qquad
E_n^{\rm bulk}=-\frac{\mathrm{Ry}}{n^2},\qquad n=1,2,\ldots \tag{10}
$$

In the plane, level $n$ contains $m=0,\pm1,\ldots,\pm(n-1)$, so it has $2n-1$ states apart from spin and band degeneracy. The first three planar levels are $-4$, $-0.444$ and $-0.160$ Ry. At equal $\mu$ and $\varepsilon$, the binding ratio of plane to bulk is $[n/(n-\frac12)]^2$: 4 for $n=1$, $16/9$ for $n=2$, and 1 in the limit of large $n$. The factor of four belongs to the ground state, not to the whole series. The step from $n=1$ to $n=2$ grows from $3/4$ Ry in the bulk to $32/9$ Ry in the plane.

### Why the ground state gains a factor of four

For any $\psi$ of finite energy and any $c>0$, the integral of $|\nabla\psi+c\,\hat{\mathbf r}\psi|^2$ cannot be negative. Expand it:

$$
0\le\int|\nabla\psi|^2+c^2\int|\psi|^2+c\int\hat{\mathbf r}\cdot\nabla|\psi|^2 .
$$

Integrate the last term by parts, with $\nabla\cdot\hat{\mathbf r}=(D-1)/r$. Half of the inequality then reads

$$
\frac12\int|\nabla\psi|^2-\frac{c(D-1)}2\int\frac{|\psi|^2}{r}\ge-\frac{c^2}{2}\int|\psi|^2. \tag{11}
$$

The choice $c=2/(D-1)$ makes the left side the expectation value of (3). The energy is therefore at least $-2/(D-1)^2$: $-2$ in the plane and $-1/2$ in the bulk. Equality needs $\nabla\psi=-c\,\hat{\mathbf r}\psi$, that is $\psi\propto e^{-cr}$. For a given $c$, this state has kinetic energy $c^2/2$ in both cases, but $\langle1/r\rangle=2c/(D-1)$ is twice as large in the plane. The stronger mean attraction doubles the best decay constant from 1 to 2.

In the plane, $2\pi N^2\int_0^\infty re^{-4r}dr=2\pi N^2/16=1$, so

$$
\varphi(r)=\sqrt{\frac8\pi}\,e^{-2r}. \tag{12}
$$

The mean radius is $16\int_0^\infty r^2e^{-4r}dr=1/2$. The bulk state $e^{-r}$ has mean radius $4\int_0^\infty r^3e^{-2r}dr=3/2$. The planar exciton is three times smaller by this measure.

### How a real well approaches the plane

Now give the carriers their growth coordinates $z_e$ and $z_h$. Let $s=|z_e-z_h|$, and let $r$ be the in-plane distance. If the in-plane masses and $\varepsilon$ are the same in well and barriers, the Hamiltonian after removal of the in-plane centre of mass is

$$
H_w=h_e(z_e)+h_h(z_h)-\tfrac12\nabla_r^2-\frac1{\sqrt{r^2+s^2}}. \tag{13}
$$

Here $h_e$ and $h_h$ hold the growth-direction kinetic energies and well potentials. Their lowest energies are $\epsilon_e$ and $\epsilon_h$, with normalized states $f_e$ and $f_h$. The binding energy $B$ is measured down from $\epsilon_e+\epsilon_h$.

**Upper bound.** Since $1/\sqrt{r^2+s^2}\le1/r$, replacing the potential by $-1/r$ can only lower the energy. The growth motion costs at least $\epsilon_e+\epsilon_h$, and by (11) the planar part is at least $-2$. Hence $B\le2$ in scaled units, or $B\le4\,\mathrm{Ry}$, at any width.

**Lower bound.** Use $f_e(z_e)f_h(z_h)\varphi(r)$ as a trial function. Its energy is $\epsilon_e+\epsilon_h-2+\Delta$, where

$$
\Delta=\left\langle\int|\varphi|^2\left(\frac1r-\frac1{\sqrt{r^2+s^2}}\right)d^2r\right\rangle_s .
$$

The average is over $|f_e|^2|f_h|^2$. The bracket is not negative and $|\varphi|^2\le8/\pi$. The remaining area integral is

$$
2\pi\int_0^\infty\left(1-\frac r{\sqrt{r^2+s^2}}\right)dr
=2\pi\left[r-\sqrt{r^2+s^2}\right]_0^\infty=2\pi s. \tag{14}
$$

Thus $\Delta\le(8/\pi)\,2\pi\langle s\rangle=16\langle s\rangle$. Restoring units gives

$$
4-32\frac{\langle s\rangle}{a}\le\frac B{\mathrm{Ry}}\le4. \tag{15}
$$

Relative to the planar value of $4\,\mathrm{Ry}$, the reduction in binding is therefore at most $8\langle s\rangle/a$. A mean separation $\langle s\rangle\ll a/8$ is enough to make it small.

For hard walls, let $u$ run from 0 to 1 across the well. Each carrier has density $2\sin^2\pi u=1-\cos2\pi u$ and cumulative probability $F=u-\sin(2\pi u)/(2\pi)$. A point $u$ lies between the carriers with probability $2F(1-F)$, so the integral of this probability is their mean separation. We have $\int_0^1F\,du=1/2$. Because $\int_0^1u\sin2\pi u\,du=-1/(2\pi)$,

$$
\int_0^1F^2du=\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}=\frac13+\frac5{8\pi^2}.
$$

It follows that

$$
\langle s\rangle=L\left(\frac13-\frac5{4\pi^2}\right)\approx0.207\,L. \tag{16}
$$

As $L\to0$, (15) closes on $B=4\,\mathrm{Ry}$, which proves the thin-well limit for hard walls.

Finite barriers behave differently. With equal masses on both sides, matching $\cos kz$ to $e^{-q|z|}$ gives $k\tan(kL/2)=q$, with $k^2+q^2=2mV$ for barrier height $V$ in atomic units. For small $L$, $q\approx k^2L/2\approx mVL$. Almost all the density then lies outside the well, as $qe^{-2q|z|}$, with mean distance $1/(2mVL)$ from the centre. This grows without limit as $L\to0$. At $L=0$ only barrier material remains, and with isotropic masses the binding is the bulk value of the barrier. The fourfold limit thus needs barriers that hold the carriers while the well becomes thin.

### Example: a 20 nm InSb well

InSb has a light electron and a large dielectric constant, so by (2) its exciton is large. Rough typical inputs, chosen to define a model and not measured to every digit shown, are $m_e=0.014\,m_0$, with $m_0$ the free-electron mass, $\varepsilon=17$, and Luttinger parameters $\gamma_1=35$, $\gamma_2=15.5$, which set the hole masses. The bulk reference keeps the spherical part of the hole kinetic energy, with inverse mass $\gamma_1$, and omits the warped and d-like parts. In units of $m_0$,

$$
\mu=\frac1{1/0.014+35}=0.00940 .
$$

The hydrogen values, 13.606 eV and 0.0529 nm, scale by (2) to

$$
\mathrm{Ry}=13.606\ \mathrm{eV}\times\frac{0.00940}{17^2}=0.44\ \mathrm{meV},\qquad
a=0.0529\ \mathrm{nm}\times\frac{17}{0.00940}=96\ \mathrm{nm}.
$$

The ideal planar binding is $4\times0.442=1.77$ meV, equivalent to 20.5 K, and the mean radius is 48 nm.

For a real width, the potential in (13) was averaged over $|f_e|^2|f_h|^2$ and the radial problem was solved variationally in a spline basis. This keeps one subband pair, so in the model (13) the result is itself a lower bound to $B$. Including further electron and hole subbands raises the finite-barrier values below by about 0.03 Ry at 2 nm, by less than 0.01 Ry at 5, 10 and 20 nm, and by about 0.02 Ry at 40 nm. The barriers are 0.15 eV for electrons and 0.10 eV for holes. The heavy-hole mass along growth is $1/(\gamma_1-2\gamma_2)=0.25\,m_0$. All masses, $\varepsilon$ and barrier heights are held fixed as $L$ varies.

| $L$ (nm) | $B$/Ry, hard walls | $B$/Ry, finite barriers | $\langle s\rangle$ (nm), finite barriers |
|---:|---:|---:|---:|
| 2 | 3.88 | 2.70 | 9.5 |
| 5 | 3.72 | 3.13 | 4.7 |
| 10 | 3.51 | 3.19 | 4.2 |
| 20 | 3.18 | 3.01 | 5.6 |
| 40 | 2.75 | 2.65 | 9.5 |

With hard walls the binding rises steadily as the well narrows. With finite barriers it is largest at 10 nm among these widths, where $\langle s\rangle$ is smallest. At 20 nm the well is only $0.21a$ wide, yet with hard walls this width already reduces the factor from 4 to 3.18. The lower bound (15) gives $4-32(4.13/95.7)=2.62$, a safe but loose figure. Finite barriers bring the binding to $3.01\times0.442=1.33$ meV.

Mixing with the third heavy-hole subband was tested for hard walls, where it lies 30 meV above the first. Adding it raises the hard-wall binding by only 0.002 Ry. The second hole subband has the wrong parity to mix while the electron stays in its lowest state.

The in-plane masses also change. For growth along [001], the heavy hole has in-plane mass $1/(\gamma_1+\gamma_2)=0.020\,m_0$ when its coupling to the light hole is neglected. This alone multiplies the planar Rydberg by 0.87. The electron becomes heavier through nonparabolicity. In a two-band model with the gap parameter set to $E_g=0.235$ eV, its energy obeys $E(1+E/E_g)=p$, where $p$ is the parabolic energy. Solving for $E$ and differentiating gives $dE/dp=(1+4p/E_g)^{-1/2}$, so the in-plane mass grows by the inverse of this factor. This holds at a fixed growth wave number, as for hard walls. Applied as an estimate to the finite-barrier energy $p=32$ meV, it gives

$$
\sqrt{1+\frac{4\times32.25}{235}}=1.245 .
$$

Matching two-band solutions at the finite barriers, with a barrier gap wider by 0.25 eV, the same interband coupling, and continuity of the envelope and of its derivative divided by the energy-dependent mass, gives about 1.21 instead, which lowers the binding by 1 to 2%. With the simpler factor, the two mass changes together give $\mu=0.00927\,m_0$, a factor of 0.99 relative to the reference. The near cancellation belongs to these parameters, this width and the neglect of light-hole coupling. With both masses and the finite barriers included, the estimate is $B=1.32$ meV, or 3.0 times the bulk reference.

The neglected coupling is not small. Treated to second order, with the third Luttinger parameter set to $\gamma_3=16.5$ and the same finite barriers, it raises the in-plane hole mass to about $0.03\,m_0$ and the binding to about 1.5 meV. The estimates below keep the simpler value of 1.32 meV and carry this uncertainty.

### What this means for a real layer

These inputs describe an InSb well between barriers of a wider-gap alloy such as AlInSb; the barrier heights depend on composition and strain. The largest computed departure from the ideal result is the carriers' spread along growth, which lowers the binding by about a quarter. Dielectric contrast acts the other way. For a barrier constant of 16, the far field of a very thin well lies in the barrier, and the binding is multiplied by $(17/16)^2=1.13$. That is the thin-well limit, not a correction to apply unchanged at 20 nm. Strain and valence-band mixing are also left out of the estimate. Without strain, the light-hole level lies about 24 meV from the heavy-hole level with the finite barriers, and 58 meV with hard walls. An InSb well on AlInSb is compressively strained, which widens this separation: an assumed shift of 54 meV in the light-hole edge of the well raises the finite-barrier value to about 70 meV and lowers the coupled in-plane hole mass to about $0.027\,m_0$. Both are far more than the binding, but mixing still alters the in-plane hole mass, as noted above. An optical phonon energy of about 24 meV is 18 times the binding, which supports the use of the static dielectric constant.

Temperature and carriers set stricter conditions. At 4 K the thermal energy is 0.34 meV, about a quarter of the estimated binding; the two are equal at 15 K. That temperature is a scale, since the ionized fraction also depends on density. With the ideal planar radius, one pair per area $\pi(48\ \mathrm{nm})^2$ corresponds to $1.4\times10^{10}\ \mathrm{cm^{-2}}$. In a well doped to $10^{11}\ \mathrm{cm^{-2}}$, the same area holds about seven carriers, so screening and state filling invalidate the isolated-exciton model. The exciton of the 20 nm well is larger, with a mean in-plane radius near 60 nm, which gives $0.9\times10^{10}\ \mathrm{cm^{-2}}$ and about eleven carriers.

An in-plane field $F$ adds $-Fr$ along one direction, with $F$ as force per unit charge. With $g=2\,\mathrm{Ry}\,a=84.7$ meV nm, the potential $-g/r-Fr$ has its saddle at $r=\sqrt{g/F}$ and height $-2\sqrt{gF}$. Setting this equal to $-B$ gives

$$
F=\frac{B^2}{4g}=\frac{(1.317\ \mathrm{meV})^2}{4\times84.7\ \mathrm{meV\,nm}}
\approx51\ \mathrm{V/cm}. \tag{17}
$$

Tunnelling can ionize the exciton below this field. For an undoped well, cold and nearly free of in-plane field, the planar formula gives the right scale and an upper limit at fixed $\mu$ and $\varepsilon$. In the 20 nm well of the example it exceeds the finite-width binding by about a third of the latter, so a closer value requires the finite-width calculation.
